# Velocity-mismatch bandwidth of a long travelling-wave photodetector

## The problem

A travelling-wave photodetector is an absorbing optical waveguide that is also a microwave transmission line. Modulated light enters at $z=0$, and the photocurrent it generates drives the line, whose load is at $z=L$. The modal power absorption is $\alpha=100\ \mathrm{cm^{-1}}$, the optical group index is $n_o=4$ and the microwave index is $n_m=7$. The length is $L=0.5$ mm, so $\alpha L=5$ and the device is long compared with the absorption length $1/\alpha=100\ \mu\mathrm m$.

A matched termination at the input absorbs the backward microwave, so only the forward wave reaches the load. What bandwidth does the velocity mismatch allow?

Bandwidth means the modulation frequency at which the electrical power in the load has fallen to half its low-frequency value. The current has then fallen by $1/\sqrt2$. Microwave loss and the response time of the carriers are left out at first.

## A tempting solution

The modulation envelope of the light travels at $c/n_o$ and the microwave at $c/n_m$. Over the length of the device they separate in time by

$$
T=\frac{(n_m-n_o)L}{c}
=\frac{3\times0.05\ \mathrm{cm}}{2.998\times10^{10}\ \mathrm{cm/s}}
=5.0\ \mathrm{ps}.
$$

Taking this delay as the time constant of the detector gives

$$
f=\frac{1}{2\pi T}=31.8\ \mathrm{GHz}.
$$

On this reasoning the bandwidth falls as $1/L$, and a very long detector has none.

## Where it fails

The delay $T$ is correct: it separates a signal generated at the front from one generated at the back. The fault is to let these two signals count equally. The optical power at the back is $e^{-5}=0.0067$ of the power at the front, so almost nothing is generated there. Making the device longer adds line in which hardly any light is left. That line delays the whole signal, but a common delay does not reduce its amplitude.

What matters is the spread of arrival times weighted by the absorbed light. The length that sets it should be of order $1/\alpha$, not $L$. The exact factor follows from adding the contributions with their phases.

## The correct solution

**The local source.** Let every absorbed photon give one carrier pair, and normalise the total modulated photocurrent to one for complete absorption. With the time factor $e^{+i\omega t}$, a delay $t_0$ multiplies an amplitude by $e^{-i\omega t_0}$. The photocurrent generated per unit length is therefore

$$
s(z)=\alpha\,e^{-\alpha z}\,e^{-i\omega n_o z/c}.
$$

The full $\alpha$ stands in the exponent because the photocurrent follows optical power. The optical field decays at half this rate.

**The wave it launches.** The current is injected across the two conductors of the line. It sees the same characteristic impedance on its left and on its right, so half flows each way. The forward half travels the remaining distance $L-z$ and gains the phase factor $e^{-i\omega n_m(L-z)/c}$. The backward half is absorbed at the input. With a matched load, the load current is

$$
I_L=\frac12\int_0^L
\alpha e^{-\alpha z}e^{-i\omega n_o z/c}
e^{-i\omega n_m(L-z)/c}\,dz .
$$

**The sum.** The factor $e^{-i\omega n_mL/c}$ does not depend on $z$ and leaves the magnitude unchanged, so it is taken out. The remaining phase is $+\omega(n_m-n_o)z/c$. Defining

$$
\Delta=\frac{\omega(n_m-n_o)}{c}
$$

gives

$$
|I_L|=\frac12\left|\int_0^L\alpha e^{-(\alpha-i\Delta)z}\,dz\right|
=\frac12\left|\frac{\alpha\left[1-e^{-(\alpha-i\Delta)L}\right]}{\alpha-i\Delta}\right|.
$$

At zero frequency $\Delta=0$, and the current is $(1-e^{-\alpha L})/2$. Dividing by this value gives the normalised response, apart from the common phase:

$$
H=\frac{\alpha}{\alpha-i\Delta}\;
\frac{1-e^{-(\alpha-i\Delta)L}}{1-e^{-\alpha L}} .
$$

The factor $1/2$ has cancelled. Losing the backward wave costs signal, but does not itself set the bandwidth.

**The long device.** For $\alpha L\gg1$ both exponentials are negligible, and

$$
H=\frac{1}{1-i\Delta/\alpha},\qquad
|H|^2=\frac{1}{1+(\Delta/\alpha)^2}.
$$

Half power requires $(\Delta/\alpha)^2=1$, or $|\Delta|=\alpha$. Inserting $\Delta$ and $\omega=2\pi f$,

$$
\frac{2\pi f_{3\mathrm{dB}}|n_m-n_o|}{c}=\alpha
\quad\Longrightarrow\quad
f_{3\mathrm{dB}}=\frac{\alpha c}{2\pi|n_m-n_o|}.
$$

The numbers give

$$
f_{3\mathrm{dB}}
=\frac{100\ \mathrm{cm^{-1}}\times2.998\times10^{10}\ \mathrm{cm/s}}{2\pi\times3}
=1.59\times10^{11}\ \mathrm{Hz}
=159\ \mathrm{GHz}.
$$

This is five times the tempting value, because $L$ has been replaced by $1/\alpha$ and $\alpha L=5$. A separate solution of Kirchhoff's equations for a 2.0 mm line, divided into 0.25 µm cells and matched at both ends, gives 159.05 GHz against 159.04 GHz from the formula.

If the bandwidth were defined by half the current instead of half the power, the condition would be $1+(\Delta/\alpha)^2=4$. The frequency would then be $\sqrt3$ times larger, 275.5 GHz.

## The same result in time

Light absorbed at $z$ produces a signal that reaches the load at

$$
t(z)=\frac{n_oz+n_m(L-z)}{c}
=\frac{n_mL}{c}-\frac{(n_m-n_o)z}{c}.
$$

In a long device the absorption depth has the probability density $\alpha e^{-\alpha z}$, whose standard deviation is $1/\alpha$. Since $t$ is linear in $z$, the standard deviation of the arrival time is

$$
\tau=\frac{|n_m-n_o|}{\alpha c}=1.0\ \mathrm{ps},
\qquad f_{3\mathrm{dB}}=\frac{1}{2\pi\tau}.
$$

Here $n_m>n_o$, so signals from deep in the guide arrive first and are weak. The strongest contribution, from the front, arrives last. A short light pulse therefore gives a current that rises exponentially and then stops abruptly. If the index difference has the opposite sign, the pulse starts abruptly and decays, with the same $|H|$. If the indices are equal, this limit disappears and another mechanism sets the bandwidth.

## How long is long?

At $L=0.5$ mm the neglected exponential can be estimated. At $\Delta=\alpha$ the second factor in $H$ has magnitude

$$
\frac{|1-e^{-5}e^{5i}|}{1-e^{-5}}\approx1.005 .
$$

Near this frequency the long-device response obeys $d\ln|H|/d\ln f=-(\Delta/\alpha)^2/[1+(\Delta/\alpha)^2]=-1/2$. An increase of 0.5 percent in $|H|$ thus moves the half-power point up by about 1 percent. The full finite-length expression gives 160.5 GHz, which is 0.9 percent above the long limit.

The opposite limit is $\alpha L\ll1$. The light is then absorbed almost uniformly along the guide, and

$$
|H|\to\left|\frac1L\int_0^L e^{i\Delta z}dz\right|
=\left|\frac{\sin(\Delta L/2)}{\Delta L/2}\right| .
$$

This depends on frequency only through $\Delta L$, so the bandwidth does scale as $1/L$. The scaling in the tempting solution belongs to this limit. At $L=0.1$ mm, between the two limits, the bandwidth is 456 GHz, but only 63.2 percent of the light is absorbed, against 99.3 percent at 0.5 mm.

## What the input termination does

Suppose the input is left open while the load stays matched. The backward half-wave travels a distance $z$ to the input, is reflected with voltage coefficient $+1$, and then travels the length $L$. Without the common factor $e^{-i\omega n_mL/c}$, its phase is $-\omega(n_o+n_m)z/c$. The indices now add, because this wave first runs against the light.

With $u=\omega/(\alpha c)$, the two waves in a long device sum to

$$
H_{\rm open}=\frac12\left[\frac1{1-3iu}+\frac1{1+11iu}\right]
=\frac{1+4iu}{(1-3iu)(1+11iu)} .
$$

Setting $|H_{\rm open}|^2=1/2$ gives

$$
2(1+16u^2)=(1+9u^2)(1+121u^2),
$$

$$
1089u^4+98u^2-1=0 .
$$

The positive root is $u^2=(-98+\sqrt{13960})/2178=0.00925$, so $u=0.0962$. Since $f=u\,\alpha c/2\pi$ and $\alpha c/2\pi=3\times159.04=477$ GHz, the bandwidth is 45.9 GHz. The low-frequency load current is twice that of the matched device. The matched input therefore trades half the low-frequency current for a bandwidth about 3.5 times larger.

A resistive load $R$ that differs from the line impedance $Z$ is less harmful if the input remains matched. The wave reflected by the load is absorbed at the input and does not return. The load current is multiplied by $2Z/(Z+R)$, which is independent of frequency when $Z$ and $R$ are, so the bandwidth is unchanged.

## Beside a real detector

The parameters can describe an InGaAs/InP p-i-n waveguide detector near 1550 nm. InGaAs itself absorbs at a rate of roughly several thousand per centimetre there, so $100\ \mathrm{cm^{-1}}$ means that only a percent or so of the optical mode lies in the absorber. This is weak coupling, well below that of compact waveguide photodiodes. It calls for an absorber only about 10 nm thick, placed inside a thicker depleted layer that is otherwise transparent. At that thickness confinement moves the absorption edge to roughly 1560 to 1600 nm for heavy holes and 1505 to 1555 nm for light holes, depending on the barrier. The absorption at 1550 nm then depends on polarisation and wavelength, and the bulk value is only a rough guide. An InGaAs layer of 200 nm would hold tens of percent of the fundamental mode. The group index of 4 is somewhat high for such guides; 3.6 would give $477/3.4=140$ GHz.

Of the effects estimated here for the matched device, microwave loss costs the most bandwidth. Take a rough microwave loss of 6 dB/mm at 40 GHz, growing as $\sqrt f$. For the 0.5 mm device the bandwidth then falls to 48.5 GHz. The size of this drop can be understood as follows. Light is absorbed at a mean depth of about 0.1 mm, so the microwave still has about 0.4 mm to travel. At 48.5 GHz the loss is $6\sqrt{48.5/40}=6.6$ dB/mm, or 2.6 dB over that distance. The velocity mismatch adds $10\log_{10}[1+(48.5/159)^2]=0.4$ dB, which completes the 3 dB. With loss, surplus length is no longer harmless. These figures assume that the line impedance stays real and that the loss vanishes at zero frequency. If the same nominal loss lies in the series resistance of the metal, the bandwidth is about 55 to 60 GHz. If the metal also has a direct-current resistance of 12 ohm/mm, as a gold strip 2 µm wide and 1 µm thick does, the low-frequency reference is itself lower and the bandwidth is about 75 GHz. The value 48.5 GHz therefore gives only the scale of the effect.

Carriers also need time to cross the depleted layer. For a thickness of 200 nm and a rough saturated velocity of $6\times10^6$ cm/s for both carriers, the full crossing time is $T_d=3.3$ ps. As a simple estimate, let the pairs be created uniformly across the layer. The fraction of each carrier type still moving after a time $t$ is $1-t/T_d$. The normalised current pulse is $2(1-t/T_d)/T_d$, and its Fourier transform is

$$
H_{\rm tr}=2\left[\frac1{ia}+\frac{1-e^{-ia}}{a^2}\right],
\qquad a=\omega T_d .
$$

Alone this gives 166 GHz. A thin absorber creates the pairs at one depth instead. In the middle of the layer, both carriers travel half the thickness and the limit is 266 GHz. At the edge, one carrier travels the whole thickness and the limit is 133 GHz. The uniform case lies between these and is kept here as an estimate. All these figures assume that the carriers leave the absorber at once. A layer about 10 nm thick is a quantum well, and holes in particular can be held back by the band offset at its edge. Depending on the barrier material and the field, this delay can exceed the transit time and lower the bandwidth further. The transit response filters every local source equally, so it multiplies the line response. Mismatch and transit together give 112.5 GHz, and including the microwave loss gives 43.7 GHz, or about 65 GHz for the metal-loss line with direct-current resistance.

The termination can matter more still. For a junction 2 µm wide with relative permittivity 14, the line impedance is 18.8 ohm. If 50 ohm resistors are placed at both ends, the bandwidth is 13.3 GHz even without loss or transit. A lumped estimate gives the right size: the line capacitance is $n_mL/(cZ)=0.62$ pF, and with the two resistors in parallel, 25 ohm, it has a corner frequency of $1/(2\pi RC)=10$ GHz.

The 159 GHz is thus the limit set by velocity mismatch in a long, lossless line with its input matched to the line's own impedance. With the rough values used here, a matched device would be about two and a half to four times slower, and one with 50 ohm at both ends about twelve times slower. The main computed values are collected in the numerical output below, where "depleted absorber thickness" means the thickness of the whole depleted layer.

## Table of computed values

```
INPUTS
modal power absorption = 100 /cm
optical group index = 4
microwave phase index = 7
speed of light = 2.99792e+10 cm/s
example length = 0.5 mm
IDEAL LONG DEVICE, FORWARD WAVE ONLY
index difference = 3
absorption length = 100 um
rms arrival-time spread = 1.0007 ps
3 dB bandwidth, formula = 159.04 GHz
3 dB bandwidth, circuit = 159.05 GHz
circuit test length = 2.0 mm
circuit error at 300 GHz, 0.50 um cells = 4.2e-04
circuit error at 300 GHz, 0.25 um cells = 1.1e-04
half-current frequency = 275.5 GHz
LENGTH AND TERMINATION
absorbed fraction at 0.5 mm = 99.33 percent
bandwidth at 0.5 mm = 160.50 GHz
absorbed fraction at 0.1 mm = 63.2 percent
bandwidth at 0.1 mm = 456.2 GHz
open-input bandwidth, long device = 45.9 GHz
open/matched low-frequency current = 2.000
ROUGH DEVICE PARAMETERS
depleted absorber thickness = 200 nm
junction width = 2 um
relative permittivity = 14
saturated drift velocity = 6.0e+06 cm/s
line impedance = 18.8 ohm
external resistance = 50 ohm
microwave loss at 40 GHz = 6.0 dB/mm
microwave loss at mismatch limit = 12.0 dB/mm
NEGLECTED EFFECTS, 0.5 mm DEVICE
mismatch plus microwave loss = 48.5 GHz
carrier transit alone = 166.0 GHz
mismatch plus transit = 112.5 GHz
mismatch, loss and transit = 43.7 GHz
50 ohm at both ends, no loss or transit = 13.3 GHz
```
